# Isotropic deposition and etching by linear-time Euclidean distance transforms

## What symmetry fixes

Let every surface that gas can reach grow by the same thickness in each cycle, whatever its orientation, curvature or depth. After \(n\) cycles of growth \(g\) the only length supplied by the process is \(t=ng\). A growing point has no preferred direction, so it becomes a ball, and the ball's radius must be a number times \(t\). A flat wall advances by \(t\), so that number is one.

An extended solid \(K\) grows as if each of its points did so. The film region is the union of all these balls, called the dilation of \(K\):
\[
K_t=\{x:\ d(x,K)\le t\},\qquad d(x,K)=\min_{y\in K}|x-y| .
\]
The fill thickness of a point is therefore its distance from the original solid, \(T(x)=d(x,K)\). Away from ridges where two nearest solid points compete, \(T\) rises at unit slope along the line from the nearest solid point, so \(|\nabla T|=1\), the eikonal equation of a front with unit speed.

Etching is the same motion with solid and gas exchanged. The solid left after removing \(t\) is \(\{x:\ d(x,\text{gas})>t\}\), an erosion.

Two fronts that meet need no special treatment, because the minimum over a union is the smaller of two minima:
\[
d(x,A\cup B)=\min[d(x,A),d(x,B)] .
\]
If \(A\) and \(B\) are separated by \(s\), their films touch at \(t=s/2\), at the midpoint of the shortest connecting segment. No earlier contact is possible, since a common point \(x\) would give \(s\le d(x,A)+d(x,B)\le 2t\).

All this assumes that the gas stays connected to its inlet. The closing of a neck breaks that assumption and is treated below.

## Fifteen voxels by hand

Take five columns, \(x=0,\dots,4\), and three rows, \(y=0,1,2\), with solid voxels at \((0,0)\) and \((4,2)\). Lengths are in voxel sides, and distances run between voxel centres. Squared distances are used because they are integers and because they separate:
\[
D^2(x,y)=\min_{x'}\Big[(x-x')^2+f(x',y)\Big],
\]
\[
f(x',y)=\min_{y'\,:\,(x',y')\in K}(y-y')^2 .
\]
The inner minimum looks along one column. It gives \(0,1,4\) in column 0 and \(4,1,0\) in column 4, reading \(y=0,1,2\). The other columns hold no solid, so there \(f=\infty\).

Now take row \(y=0\), where \(f=(0,\infty,\infty,\infty,4)\). Two parabolas compete, \(x^2\) and \((x-4)^2+4\). They cross where
\[
x^2=x^2-8x+16+4\quad\Rightarrow\quad x=\tfrac{20}{8}=2.5 .
\]
The first is lower for \(x=0,1,2\), the second for \(x=3,4\). In row 1 both parabolas are raised by 1 and cross at \(x=2\). Row 2 mirrors row 0. The result is

- \(y=0\): \(D^2=0,\,1,\,4,\,5,\,4\)
- \(y=1\): \(D^2=1,\,2,\,5,\,2,\,1\)
- \(y=2\): \(D^2=4,\,5,\,4,\,1,\,0\)

Every film thickness can be read from this one table. At \(t=1\) the voxels with \(D^2\le1\) are solid, and at \(t=2\) those with \(D^2\le4\). At \(t=2\) the two bodies still share no face. At \(t=\sqrt5\) all voxels are filled and the bodies have merged. The seeds are \(\sqrt{4^2+2^2}=2\sqrt5\) apart, so this is half their separation.

## The general transform and its work

On a line of \(n\) voxels, each finite \(f_p\) carries a parabola \((x-p)^2+f_p\). For \(q>p\),
\[
\begin{aligned}
&(x-q)^2+f_q-(x-p)^2-f_p\\
&\quad=f_q+q^2-f_p-p^2-2x(q-p).
\end{aligned}
\]
This is negative when \(x\) exceeds
\[
s=\frac{(f_q+q^2)-(f_p+p^2)}{2(q-p)} ,
\]
so the later parabola wins to the right of \(s\).

Keep a list of the parabolas that form the lower envelope, each with the position where its reign starts. For each new \(q\):

1. Compute \(s\) against the last parabola \(p\) in the list.
2. If \(s\) is not beyond the start of \(p\)'s reign, delete \(p\) and return to step 1. Left of its start, \(p\) is no lower than its predecessor; right of \(s\), it is no lower than \(q\). It is never needed.
3. Otherwise append \(q\), with its reign starting at \(s\).

The first parabola starts at \(-\infty\) and is never deleted. A final scan from left to right evaluates the reigning parabola at each voxel.

Each crossing computation ends in an append or a deletion. Each parabola is appended once and deleted at most once, so there are at most \(2n\) crossings. The scan changes parabola fewer than \(n\) times. One line thus costs at most \(3n\) such steps plus \(n\) evaluations. In \(D\) dimensions the procedure runs once along each axis, giving at most \(3DN\) steps and \(DN\) evaluations for \(N\) voxels. This is linear in \(N\) at fixed \(D\).

For a disc whose radius is a quarter of the grid side, the counted steps were 1.340, 1.357 and 1.367 per voxel on grids of side 64, 128 and 256, against the bound of 6. Comparing each voxel with every solid voxel would take 797, 3209 and 12853 pairs per voxel.

## What the voxels cost in accuracy

Let \(h\) be the voxel side and let \(K\) be a union of full voxels. Every point of \(K\) lies within \(\sqrt D\,h/2\) of a solid voxel centre, so at a gas centre
\[
0\le d_{\rm centres}-d_K\le \tfrac12\sqrt D\,h .
\]
On a flat wall parallel to a grid axis, the \(m\)th gas voxel has centre distance \(mh\), and its far face is also \(mh\) from the wall. A film of \(m\) voxels therefore has the right thickness. A straight gap parallel to a grid axis and \(w\) voxels wide closes after \(w/2\) voxels, rounded up. In a test with two discs whose nearest voxel centres were 25.495 voxels apart, the films merged at 12.728 voxels, against 12.748 for half the separation. Voxel films count as joined when they share a face, without sharing a voxel, so they can merge slightly early.

In the continuum, growing by \(t_1\) and then by \(t_2\) is the same as growing by \(t_1+t_2\). Small voxel balls lack this property. Twenty successive additions of face neighbours to one voxel make a diamond, with 0.669 of the area of a single 20-voxel ball. A cycle thinner than a voxel, applied alone, adds nothing. All thicknesses should therefore be read from one transform of the original solid.

## When a neck closes

Plain dilation continues to fill a cavity after its entrance has shut, although no precursor can enter. A second quantity cures this. For each path from \(x\) to the inlet, note the smallest \(d\) met on the way; the access level \(A(x)\) is the largest of these values over all paths. Since every path starts at \(x\), \(A(x)\le d(x)\).

A small case shows its use. Let a passage be reached only through its centre line, with \(d=3,2,3\) from the inlet inward. The access levels are \(3,2,2\). The innermost voxel would fill at 3, but the passage shuts at 2, so it remains void.

The general rule has two parts.

- **If \(A(x)=d(x)\), the point fills at \(d(x)\).** Let \(y\) be its nearest solid point. A point \(z\) on the segment from \(y\) to \(x\) has \(d(z)=|z-y|\), and \(d\) only rises from \(z\) to \(x\). Going first to \(x\) and then to the inlet shows that \(A(z)=d(z)\). The film thus has gas supply all along the segment.
- **If \(A(x)<d(x)\), the point is sealed at \(A(x)\).** Follow any path from the inlet to the first point \(z\) with \(d(z)\le A(x)\). Everything before \(z\) has larger \(d\), so \(A(z)=d(z)\), and \(z\) has filled on time. Every path is blocked.

To compute \(A\), place the inlet voxels in buckets labelled by their integer \(D^2\), and empty the buckets from the highest down. When a voxel of level \(a\) is removed, each unvisited face neighbour \(j\) receives \(\min(a,D_j^2)\) and enters that bucket. The first visit comes from the highest-level neighbour, so it is final. Each voxel is handled once. The number of buckets is at most one more than the sum of the squared grid sides, which is of order \(N\) or less for two- and three-dimensional grids with comparable sides.

The rule was tested on three random \(36\times44\) grids against a simulation that fills reachable gas one distance level at a time. The sealed voxels, 1184 in all, agreed.

Sampling can create false voids on slanted walls. Suppose the true solid is smooth enough for a ball of radius \(\sqrt D\,h/2\) to fit inside it at every surface point. Such a ball contains a voxel centre, so \(d\) is overestimated by at most \(\sqrt D\,h\). Replacing a path by the voxels it crosses lowers its smallest distance by at most \(\sqrt D\,h/2\). A point that should fill can therefore show \(d-A\) up to \(1.5\sqrt D\,h\), about \(2.1h\) in two dimensions. A void no deeper than this cannot be trusted without a finer grid.

## Etching into a buried void

Let \(G\) be the gas joined to the inlet and \(V\) one buried void. The walls of \(V\) begin to etch when the front breaks through, at thickness \(t_b\). If etchant then fills the void at once, the removal thickness is
\[
T(x)=\min\left[d(x,G),\ t_b+d(x,V)\right] .
\]
The first term is the direct route. If its straight segment happens to cross \(V\), the second term is no larger: the part before the void is at least \(t_b\) long and the part after it at least \(d(x,V)\). On voxels, \(t_b\) is the removal thickness of the first solid voxel that touches \(V\).

## A re-entrant trench in alumina

A long trench in alumina has a neck 20 nm wide and 10 nm high above a cavity 36 nm wide and 40 nm high. Its cross-section is a two-dimensional problem. Growth is 0.10 nm per cycle and etching 0.05 nm per cycle; film and substrate etch alike. The grid has \(h=0.5\) nm and 28800 voxels.

**Deposition.** The neck closes at \(20/2=10\) nm, in cycle \(10/0.1=100\). At that moment the cavity floor and side walls carry 10 nm of film, leaving a half-width of 8 nm. The ceiling film ends in arcs of radius 10 nm about the lower neck corners, at \(x=\pm10\) nm. With lengths in nm and \(u=10-x\), the void area is
\[
\begin{aligned}
S&=2\int_0^8\left[30-\sqrt{100-(10-x)^2}\right]dx\\
&=480-2\int_2^{10}\sqrt{100-u^2}\,du\\
&=480-2\left[50\arccos(0.2)-\sqrt{96}\right]=362.65\ \text{nm}^2 .
\end{aligned}
\]
Voxels of side 1, 0.5 and 0.25 nm give 378, 371 and 367 nm². Relative to the continuum these are 4.2%, 2.3% and 1.2% too large, so the error falls roughly in proportion to \(h\). On these grids the walls lie on voxel faces; the sign of the error depends on how the grid is placed against the walls.

Deposition continues to 12 nm, or 120 cycles. The sealed void keeps its 371 nm² on the 0.5 nm grid. Plain dilation would shrink it to 228 nm², which is 39% too small.

**Etching.** The outer film surface has a cusp over the neck, where arcs of radius 12 nm about the upper corners meet at height \(\sqrt{12^2-10^2}=6.63\) nm. The void's top reaches the bottom of the neck, 10 nm below the original surface. No gas above lies lower than the cusp and no part of the void lies higher than its tip, so the vertical line between them is the shortest route:
\[
t_b=10+6.63=16.63\ \text{nm}.
\]
The grid gives 16.50 nm, or cycle \(16.5/0.05=330\). After 400 cycles, 20 nm have been etched from the outside, and the void walls have been exposed for \(20-16.5=3.5\) nm of etching.

Within the 80 nm wide window of the grid, the breakthrough rule removes 1935.5 nm² of solid. A flat surface would lose \(80\times20=1600\) nm². Treating the void as open gas from the start removes 3873.0 nm², twice the right amount. Ignoring it removes 1655.5 nm², 14% too little. These ratios belong to this window, since a wider one adds more flat surface.

An upwind solver for \(|\nabla T|=1\), with zero travel cost inside the void during etching, gives an independent comparison. Its arrival times differ from the distance rules by at most 1.04 voxels in deposition without sealing. In etching the difference is at most 1.01 voxels, for removal thicknesses up to 60 voxels. Each of the two wrong etching rules departs from it by more than 10 voxels somewhere.

## The real process and the neglected effects

The two rates are rough typical values for trimethylaluminium/water deposition and for thermal etching with HF and trimethylaluminium, near 573 K. Real surfaces need not grow equally at every depth. If film grows 5% more slowly in the cavity while the neck is held fixed, the void area rises by 42.5 nm², or 11.7%. This is the largest change of void area among the neglected effects estimated in this section. A substrate that etches differently from the film would change the removed area, but not \(t_b\). The vertical route lies wholly in film, and any detour through the substrate must cross at least 12 nm of film outside and 10 nm inside, which is more than 16.63 nm.

Precursor transport can be estimated by letting a saturated front move down a slit of width \(w\). At depth \(z\) the molecular flux is \(Dn_0/z\), where now \(D=2w\bar v/3\) is the Knudsen diffusivity for an effective diameter \(2w\), \(\bar v\) is the mean molecular speed and \(n_0\) the density at the mouth. Each of the two walls takes up \(\kappa\) molecules per area, so in time \(\tau\)
\[
2\kappa\,dz=\frac{Dn_0w}{z}\,d\tau\quad\Rightarrow\quad \kappa L^2=Dn_0w\tau .
\]
With pressure \(p=n_0k_BT_g\) at gas temperature \(T_g\), the dose needed to reach a depth \(L\) much larger than \(w\) is
\[
p\tau=\frac{3\kappa L^2k_BT_g}{2w^2\bar v}.
\]
A film density of 3.0 g/cm³, a rough value, gives \(\kappa=3.54\) nm⁻². With \(\bar v=410\) m/s, \(L=50\) nm and \(w=20\) nm, this long-slit formula gives \(4.8\times10^{-6}\) Torr s, the value in the output. That is too low for so shallow a slit, because the formula neglects the limited rate of arrival at the mouth. At most \(n_0\bar vw\tau/4\) molecules per unit length of trench can enter, and the walls need \(2\kappa L\), so the dose must be at least \(8\kappa Lk_BT_g/(w\bar v)=1.0\times10^{-5}\) Torr s. This minimum is \(16w/(3L)\) times the long-slit value, so it becomes negligible as the slit narrows. The formula remains an estimate even then: in a long slit the free-molecular diffusivity grows like \(\ln(L/w)\), so for very narrow slits the formula overstates the dose, by about a factor of two at the narrowest width found below. Both doses also assume that every molecule striking a bare wall reacts, and they treat only the trimethylaluminium half-cycle. With a reaction probability \(s\) per collision, even a flat surface needs \(4\kappa k_BT_g\ln 20/(s\bar v)\approx6\times10^{-6}/s\) Torr s to reach 95% coverage, so what follows holds only if \(s\) is well above \(6\times10^{-5}\). By the formula, an assumed dose of 0.1 Torr s would suffice down to \(w=20\sqrt{4.8\times10^{-6}/0.1}\approx0.14\) nm. That is below the rough molecular diameter of 0.6 nm, so molecular size stops the supply first. Sealing then comes 0.3 nm of film early, enlarging the void by 25.3 nm² and leaving a seam of \(0.6\times10=6.0\) nm² in the neck. Together these are 8.6% of the void area. If the seam stays open, it also gives the etchant a shorter route, so the \(t_b\) above holds only for a neck that closes completely.

At breakthrough, HF must feed 83.8 nm of void perimeter. Six HF molecules per Al₂O₃ unit make 5.32 per nm² per cycle. Equating this demand to the kinetic impingement \(p\tau/\sqrt{2\pi mk_BT_g}\) times the opening width, with \(m\) the HF mass and the same dose of 0.1 Torr s, gives an opening of about 0.001 nm. This is far below atomic size, so the flux is ample once a molecule can pass. The delay comes from molecular size instead. In a neck that closed completely, the void has a narrow tip: at depth \(\delta\) below its top the half-width \(x\) obeys \((10-x)^2+\delta^2=100\), with lengths in nm. A width of 0.6 nm is reached at \(\delta=\sqrt{100-9.7^2}=2.43\) nm, so the front must advance for about 49 more cycles after breakthrough before molecules of that size can enter. Immediate supply is therefore a poor assumption for this void. Of the 3.5 nm of wall etching found above, only about 1 nm would remain, and the removed area would lie between the value from the breakthrough rule and the value with the void ignored.

The numerical output below lists the values used.

## Computed values

```
two discs: separation 25.495 voxels, merge at 12.728 voxels
grid 64x64: 1.340 steps/voxel; brute force 797 pairs/voxel
grid 128x128: 1.357 steps/voxel; brute force 3209 pairs/voxel
grid 256x256: 1.367 steps/voxel; brute force 12853 pairs/voxel
20 face steps / one 20-voxel ball, area ratio: 0.669
sealed voxels in random sealing tests: 1184
neck width, height: 20, 10 nm
cavity width, height: 36, 40 nm
growth, etch per cycle: 0.10, 0.05 nm
voxel side: 0.50 nm; grid 180 x 160
voxels: 28800; flood buckets: 2001
deposited: 12.0 nm in 120 cycles
pinch-off: 10.00 nm, cycle 100
void area, continuum: 362.65 nm2
void area, voxel side 1.00 nm: 378.00 nm2
void area, voxel side 0.50 nm: 371.00 nm2
void area, voxel side 0.25 nm: 367.00 nm2
void area by plain dilation at 12 nm: 228.00 nm2
void perimeter, continuum: 83.79 nm
largest deposition difference from eikonal: 1.04 voxels
breakthrough, voxels: 16.50 nm
breakthrough, continuum: 16.63 nm
breakthrough cycle (voxels): 330
etched: 20.0 nm in 400 cycles
void wall etched after breakthrough: 3.50 nm
largest etch difference from eikonal: 1.01 voxels
solid removed, breakthrough rule: 1935.5 nm2
solid removed, void as gas from start: 3873.0 nm2
solid removed, void ignored: 1655.5 nm2
temperature: 573 K; film density: 3.0 g/cm3
dose of each reactant: 0.10 Torr s
Al deposited per cycle: 3.54 per nm2
mean speed of trimethylaluminium: 410 m/s
dose needed at full neck width: 4.81e-06 Torr s
slit width at which the dose just suffices: 0.139 nm
molecule diameter (rough): 0.6 nm
early sealing by molecule size: void +25.3 nm2, seam 6.0 nm2
cavity growth 5% slower: void +42.5 nm2 (11.7%)
HF used per cycle: 5.32 per nm2
opening that supplies HF to the void walls: 0.00136 nm
```
